**Conventions.** A liquid alloy holds $N$ ions in a volume $V$, with $n=N/V$. Fractions $c_1$ and $c_2=1-c_1$ of the ions belong to species 1 and 2. The conduction electrons are free, degenerate and of mass $m$, with Fermi wavenumber $k_F$ and speed $v_F=\hbar k_F/m$. The ions are static and scatter weakly (Born approximation) through local, spherical potentials $w_i(r)$. All averages are for an isotropic liquid in the limit $N\to\infty$ at fixed $n$. The elementary charge is $e>0$, and SI units are used.

## Problem 1: Resistivity from a scattering function

Define $v_i(q)=n\int w_i(r)\,e^{-i\mathbf q\cdot\mathbf r}\,d^3r$, which is an energy, and

$$F(q)=\frac1N\Big\langle\Big|\sum_i v_i(q)\,e^{-i\mathbf q\cdot\mathbf R_i}\Big|^2\Big\rangle .$$

Express the resistivity through $F$.

**Solution.** Between plane waves normalised in $V$, the matrix element for momentum transfer $\hbar\mathbf q$ is $\frac1N\sum_i v_i e^{-i\mathbf q\cdot\mathbf R_i}$. Its mean square is $F(q)/N$.

For elastic scattering on a spherical Fermi surface, the Boltzmann equation gives

$$\frac1\tau=\frac{2\pi}{\hbar}\sum_{\mathbf k'}\frac{F(q)}{N}(1-\cos\theta)\,\delta(E_{\mathbf k}-E_{\mathbf k'}).$$

The density of states per spin and volume is $mk_F/(2\pi^2\hbar^2)$. What remains is the angular average $\frac12\int_0^\pi F\,(1-\cos\theta)\sin\theta\,d\theta$.

Put $x=q/2k_F=\sin(\theta/2)$. Then $1-\cos\theta=2x^2$ and $\sin\theta\,d\theta=4x\,dx$, so the average becomes

$$\langle F\rangle_x\equiv4\int_0^1F\,x^3\,dx .$$

Hence $1/\tau=mk_F\langle F\rangle_x/(\pi\hbar^3n)$. With $\rho=m/(n_ee^2\tau)$ and $n_e=k_F^3/3\pi^2$,

$$\boxed{\rho=\frac{3\pi}{\hbar e^2v_F^2\,n}\,\langle F\rangle_x}$$

## Problem 2: The Faber–Ziman formula

Let $g_{\alpha\beta}(r)$ be the pair distribution functions, which tend to 1 at large $r$, and define the partial structure factors

$$a_{\alpha\beta}(q)=1+n\int[g_{\alpha\beta}(r)-1]\,e^{-i\mathbf q\cdot\mathbf r}\,d^3r .$$

Find $F(q)$ for $q\neq0$.

**Solution.** Split the double sum in $F$ into two parts.

- *Terms $i=j$* give $c_1v_1^2+c_2v_2^2$.
- *Terms $i\ne j$*, with $i$ of species $\alpha$ and $j$ of species $\beta$, have the mean phase sum $Nc_\alpha c_\beta\,n\int g_{\alpha\beta}e^{-i\mathbf q\cdot\mathbf r}d^3r$. The constant 1 in $g_{\alpha\beta}$ contributes nothing at $q\ne0$, so this equals $Nc_\alpha c_\beta(a_{\alpha\beta}-1)$.

Therefore

$$F=\sum_\alpha c_\alpha v_\alpha^2+\sum_{\alpha\beta}c_\alpha c_\beta v_\alpha v_\beta(a_{\alpha\beta}-1).$$

Since $a_{12}=a_{21}$, collecting terms gives

$$\boxed{F=c_1v_1^2(1-c_1+c_1a_{11})+c_2v_2^2(1-c_2+c_2a_{22})+2c_1c_2v_1v_2(a_{12}-1)}$$

For $c_2=0$ this reduces to $a_{11}v_1^2$, the form for a pure liquid.

## Problem 3: Equal partial structure factors

Simplify $F$ when $a_{11}=a_{22}=a_{12}=a(q)$.

**Solution.** The double sum becomes $(a-1)(c_1v_1+c_2v_2)^2$. Because $c_1+c_2=1$,

$$c_1v_1^2+c_2v_2^2-(c_1v_1+c_2v_2)^2=c_1c_2(v_1-v_2)^2 ,$$

and so

$$\boxed{F=a(q)\,(c_1v_1+c_2v_2)^2+c_1c_2\,(v_1-v_2)^2}$$

The first term is the scattering of a pure liquid whose ions carry the mean potential. The second does not contain $a(q)$: it comes from the random distribution of the two species over the ion positions. If $v_1$, $v_2$ and $k_F$ do not depend on composition, it is a Nordheim parabola in $c_2$.

## Problem 4: When does the resistivity have a maximum?

Keep equal partials, and let $n$, $k_F$, $a$, $v_1$ and $v_2$ be independent of composition. Write $c=c_2$. Find the condition for a maximum at $0<c<1$, its position and its height.

**Solution.** The square of the mean potential obeys

$$[(1-c)v_1+cv_2]^2=(1-c)v_1^2+cv_2^2-c(1-c)(v_1-v_2)^2 .$$

Inserting this in Problem 3 and averaging gives

$$\rho(c)=(1-c)\rho_1+c\rho_2+D\,c(1-c),\qquad D=\frac{3\pi}{\hbar e^2v_F^2n}\big\langle(1-a)(v_1-v_2)^2\big\rangle_x ,$$

where $\rho_1$ and $\rho_2$ belong to the pure liquids. The excess over the straight line thus carries the weight $1-a$, in which $-a$ comes from the structural term and 1 from the Nordheim term.

Setting $d\rho/dc=0$ gives

$$\boxed{c^*=\frac12+\frac{\rho_2-\rho_1}{2D},\qquad \rho_{\max}=\rho_1+\frac{(D+\rho_2-\rho_1)^2}{4D}}$$

The second derivative is $-2D$, so a maximum needs $D>0$. It lies between the pure liquids if and only if $D>|\rho_2-\rho_1|$.

## Problem 5: A model of liquid Na–K

Species 1 stands for Na and species 2 for K, both monovalent. The following are assumed parameters of a model, and the results are the model's:

- a common ion density $n=$ 1.8 × 10²² cm⁻³ at every composition;
- hard spheres of one common diameter $\sigma$, with packing fraction $\eta=\pi n\sigma^3/6=$ 0.45;
- empty-core radii $r_1=$ 0.9 Å and $r_2=$ 1.2 Å.

Use Thomas–Fermi screening and the Percus–Yevick structure factor. Does the resistivity have a Nordheim-type maximum?

**Solution.**

*Electrons.* With $n_e=n$, $k_F=(3\pi^2n)^{1/3}=$ 0.811 Å⁻¹ and $E_F=\hbar^2k_F^2/2m=$ 2.50 eV.

*Potentials.* An empty-core ion has zero potential energy for $r<r_i$ and $-e^2/(4\pi\varepsilon_0r)$ outside. Removing the core region from the Coulomb transform gives

$$-\frac{e^2}{\varepsilon_0q^2}+\frac{e^2}{\varepsilon_0q}\int_0^{r_i}\sin(qr)\,dr=-\frac{e^2\cos(qr_i)}{\varepsilon_0q^2}.$$

Dividing by $1+k_{TF}^2/q^2$, with $k_{TF}^2=3ne^2/(2\varepsilon_0E_F)$, and multiplying by $n$,

$$v_i(q)=-\frac{2E_F}{3}\,u_i,\qquad u_i=\frac{\cos(qr_i)}{1+q^2/k_{TF}^2}.$$

For monovalent ions the prefactor of Problem 1 then combines with $(2E_F/3)^2$ to give

$$\rho=\rho_0\,\langle F/(2E_F/3)^2\rangle_x,\qquad \rho_0=\frac{\pi^3\hbar}{e^2k_F}=\text{1.57 × 10⁴ nΩ m}.$$

*Structure.* Spheres of equal diameter are arranged without regard to species, so the three partials are equal and Problems 3 and 4 apply. With $y=q\sigma$, the Percus–Yevick result is

$$\frac1{a}=1+24\eta\int_0^1s^2(A+Bs+Cs^3)\frac{\sin(sy)}{sy}\,ds,$$

$$A=\frac{(1+2\eta)^2}{(1-\eta)^4},\qquad B=-\frac{6\eta(1+\eta/2)^2}{(1-\eta)^4},\qquad C=\frac{\eta A}{2}.$$

Expanding the sine turns the integral into

$$\sum_{j}\frac{(-1)^jy^{2j}}{(2j+1)!}\left(\frac{A}{2j+3}+\frac{B}{2j+4}+\frac{C}{2j+6}\right),$$

which is summed from $j=0$ to $j=20$. At $q=2k_F$ it gives $a=$ 0.835.

*Maximum.* Numerical integration over $x$ yields

- $\rho_1=$ 121 nΩ m,
- $\rho_2=$ 82.2 nΩ m,
- $D=$ 397 nΩ m.

Since $D>|\rho_2-\rho_1|$, there is a maximum inside the composition range. It lies at a K fraction $c^*=$ 0.450, with $\rho_{\max}=$ 202 nΩ m.

The two terms of Problem 3 contribute as follows, in nΩ m:

| K fraction $c$ | structural term | Nordheim term | $\rho$ |
|---|---|---|---|
| 0 | 121 | 0 | 121 |
| 1/4 | 75.4 | 111 | 186 |
| 1/2 | 53.5 | 147 | 201 |
| 3/4 | 55.8 | 111 | 166 |
| 1 | 82.2 | 0 | 82.2 |

At $c^*$ the structural term is smaller than the resistivity of either pure liquid, and the Nordheim term exceeds the structural one. In this model the maximum is therefore due to the difference between the two ionic potentials.